Linear stability of a selectively oxidizing alloy front under solute control

In a model alloy whose surface has been oxidizing for 10⁵ s, a ripple of wavelength 0.20 µm on the metal/oxide interface decays at a rate of 4.6×10⁻⁵ s⁻¹. A ripple of wavelength 0.40 µm on the same interface grows at 1.4×10⁻⁴ s⁻¹, so that its amplitude multiplies by e in about two hours. The alloy, the temperature and the recession speed are the same in both cases. The theorem below gives the wavelength at which decay turns into growth.

**Setting and assumptions**

The alloy consists of a metal A and a solute B. B alone oxidizes and forms a compact scale on the metal. N is the mole fraction of B in the metal, N₀ its value far from the surface, and D the chemical diffusivity. The z axis points from the oxide into the metal. As B is withdrawn the metal recedes, and the interface moves towards +z. The assumptions are these.

(a) D is constant, A and B have equal partial molar volumes, and the metal is rigid. The molar volume V_m of the alloy is then constant, and the diffusion fluxes of A and B are opposite and equal.

(b) A does not enter the oxide, and no oxide forms inside the metal.

(c) Transport through the scale and the interface reaction are so fast that the oxygen potential is uniform along the interface. This is the meaning of solute control: local recession is limited only by the supply of B from the metal.

(d) The interface has an isotropic energy σ per area. B obeys Henry's law near the interface, so its chemical potential there is a constant plus RT ln N, where R is the gas constant and T the temperature. The oxide follows the receding metal without growth stress. The metal beside the interface stays at ambient pressure, and the oxide beside it carries the capillary pressure set by σ, as at a fluid interface.

A flat interface has the fixed solute fraction N_e, in equilibrium with the oxide, and 0 < N_e < N₀ < 1. Its speed is v and the solute gradient in the metal beside it is G > 0. Let V_ox be the oxide volume per mole of B, and define two lengths,

Γ = N_e V_ox σ/(RT),  g = Γ/(1 − N_e).

The interface is displaced from the flat position by h(x,t) = ε exp(ikx + st), with k > 0 and real part understood. A mode is admissible if its solute disturbance vanishes deep in the metal. The front is called stable at wavenumber k if every admissible mode has Re s < 0.

**Theorem.** Let v be treated as constant during the response of the solute field to the ripple. Then the front is stable at wavenumber k if and only if

Γk² > G, where G = (1 − N_e)v/D.  (1)

The mode that decides stability has the real rate

s = (v − Dgk²) k [√(1 + (gk/2)²) − gk/2].  (2)

The critical wavelength is λ_c = 2π√(Γ/G). Longer ripples grow and shorter ones decay.

**Lemma 1 (recession law).** If n is the unit normal into the metal, v_n the interface velocity along n, and N_i the local solute fraction at the interface, then

(1 − N_i) v_n = D ∂N/∂n.  (3)

*Proof.* The concentration of A is (1 − N)/V_m. The flux of B along n is −(D/V_m) ∂N/∂n, so by (a) the flux of A is +(D/V_m) ∂N/∂n. Relative to the moving interface the flux of A is

(D/V_m) ∂N/∂n − (1 − N_i)v_n/V_m.

By (b) no A crosses the interface, so this is zero, which is (3). ∎

The amount of B delivered to the oxide per area and time is the content swept up by the interface plus the diffusive supply:

N_i v_n/V_m + (D/V_m) ∂N/∂n = N_i v_n/V_m + (1 − N_i)v_n/V_m = v_n/V_m.

Thus the metal loses exactly the volume of the B that leaves it. The factor 1 − N_i in (3) expresses that A has to move back into the metal before the interface can advance.

**Lemma 2 (flat front).** With Z measured from the original surface, the flat front lies at Z = z_i = 2γ√(Dt) and moves at v = γ√(D/t). The number γ is the unique positive root of

√π γ exp(γ²) erfc γ = (N₀ − N_e)/(1 − N_e).  (4)

At the front,

G = (1 − N_e)v/D,  D ∂²N/∂Z² = −vG.  (5)

*Proof.* The function

N = N₀ − (N₀ − N_e) erfc(Z/(2√(Dt)))/erfc γ

solves the diffusion equation ∂N/∂t = D ∂²N/∂Z², tends to N₀ in the depth and equals N_e at z_i. The derivative of erfc y is −(2/√π) exp(−y²), so the gradient at the front is

G = (N₀ − N_e) exp(−γ²)/(√(πDt) erfc γ).

Equation (3) with v_n = dz_i/dt = γ√(D/t) requires DG = (1 − N_e)γ√(D/t). Inserting G and cancelling √(D/t) gives (4). For uniqueness, use exp(γ²) erfc γ = (2/√π)∫₀^∞ exp(−u² − 2uγ) du and substitute w = 2uγ. The left side of (4) becomes

∫₀^∞ exp(−w − w²/(4γ²)) dw,

which rises steadily from 0 to 1 as γ runs from 0 to infinity. The right side of (4) lies between 0 and 1, so there is one root.

The first part of (5) is (3) again. For the second part, N keeps the value N_e on the moving front, so its total time derivative there vanishes: ∂N/∂t + v ∂N/∂Z = 0. Replacing ∂N/∂t by D ∂²N/∂Z² gives the result. ∎

**Lemma 3 (curved interface).** Let κ be the curvature, counted positive where oxide bulges into the metal. To first order in κ,

N_i = N_e + Γκ.  (6)

*Proof.* By (d) the metal is at ambient pressure. Let the pressure in the oxide exceed it by Δp. If a patch of interface of area dA is shifted by a small distance δ into the metal, its area grows by κ δ dA, which costs σκ δ dA. Mechanical equilibrium requires this to equal the work Δp δ dA of the pressure difference, so Δp = σκ. The excess pressure raises the free energy of the oxide, taken as incompressible, by V_ox Δp per mole of B. At fixed oxygen potential the chemical potential of B in the metal must rise by the same amount, which by (d) is RT ln(N_i/N_e). Division by V_ox gives

σκ = (RT/V_ox) ln(N_i/N_e).

Hence N_i = N_e exp(V_ox σκ/(RT)), and expansion to first order in κ gives (6). ∎

Since the oxide occupies z < h, it bulges into the metal at the maxima of h, where ∂²h/∂x² < 0. For small slopes κ = −∂²h/∂x² = k²h. Oxide that has advanced furthest therefore needs more solute beside it, which lowers the supply it can draw from the depth.

**Proof of the theorem**

Let z = Z − z_i be the depth below the flat front. In this moving frame the diffusion equation reads

∂N/∂t = D(∂²N/∂x² + ∂²N/∂z²) + v ∂N/∂z.

Write N = N_f(z,t) + N′, where N_f is the flat solution and N′ = C exp(ikx + st − qz). The equation for N′ gives

s = D(q² − k²) − vq.  (7)

The two conditions at z = h are now expanded to first order in ε.

*Interface composition.* The actual solute fraction at z = h is N_e + Gh + N′(0), and by (6) it must equal N_e + Γk²h. Hence

N′(0) = (Γk² − G)h.  (8)

*Recession.* The normal velocity is v + sh to first order, because the tilt of the surface enters only at second order. For the same reason ∂N/∂n may be replaced by ∂N/∂z. With (5), D ∂N/∂z at z = h is DG − vGh − DqN′(0). Equation (3) becomes

(1 − N_e − Γk²h)(v + sh) = DG − vGh − DqN′(0).

The terms of order zero cancel by (5). The terms of first order, after insertion of (8), are

(1 − N_e)s − vΓk² = −vG + Dq(G − Γk²),

and moving vΓk² to the right gives a product:

(1 − N_e)s = (G − Γk²)(Dq − v).  (9)

*Solution.* Put q = v/D + y. Then Dq − v = Dy. Since G/(1 − N_e) = v/D and Γ/(1 − N_e) = g, (9) reads

s = (v − Dgk²) y.  (10)

In (7), Dq² − vq = Dq(q − v/D) = (v + Dy)y, so s = vy + Dy² − Dk². Equating this with (10) removes vy, and division by D leaves

y² + gk²y − k² = 0.  (11)

Its roots are

y₁ = k[√(1 + (gk/2)²) − gk/2] > 0,
y₂ = −k[√(1 + (gk/2)²) + gk/2] < 0.

Both are real, so by (10) both rates are real.

The root y₁ has q = v/D + y₁ > 0, so its disturbance decays into the metal and the mode is admissible. Its rate is (2), with the sign of v − Dgk², which is the sign of G − Γk².

The root y₂ must be examined separately. If G > Γk², its rate (v − Dgk²)y₂ is negative, and the mode cannot alter the instability already found. If G < Γk², then v/D < gk², and

q = v/D + y₂ < gk² − gk²/2 − k√(1 + (gk/2)²) = gk/2·k − k√(1 + (gk/2)²) < 0.

The disturbance would grow into the metal, so this mode is not admissible. At G = Γk² equation (9) gives s = 0, which is not stable in the sense defined.

A mode may also combine two exponentials in z. For given s, equation (7) has two solutions q whose sum is v/D, and both disturbances decay into the metal only if both real parts lie between 0 and v/D. With q = a + ib and 0 < a < v/D, (7) gives

Re s = −Da(v/D − a) − Db² − Dk² < −Dk².

These modes can oscillate, but they always decay. They also decay faster than the mode y₁ ever does, because its rate vy₁ + Dy₁² − Dk² lies above −Dk². There is therefore no oscillatory instability. Hence the front is stable exactly when Γk² > G. ∎

**Remark 1: the mechanism and the case without capillarity.** For Γ = 0 equation (2) reduces to

s = vk > 0.

Solute control alone thus destabilizes every wavelength. A part of the interface that has advanced into the metal lies closer to solute-rich alloy. Keeping its composition at N_e requires the disturbance N′(0) = −Gh, which extends to a depth of 1/(k + v/D) and steepens the local gradient. The advanced part recedes faster, and the ripple deepens. At given v, neither D nor N₀ appears in this rate. A stability condition exists in this model only because the composition at the interface depends on its curvature.

On an unlimited flat interface arbitrarily long ripples are possible, so with v held constant the interface as a whole is unstable whenever v > 0. For a front that slows down, this conclusion requires ripples longer than λ_c that also satisfy the condition of Remark 3. A finite width can change this. If the metal is a strip of width W with impermeable sides that the interface meets at right angles, the allowed ripples are cos(mπx/W) with m = 1, 2, 3 and so on. The smallest wavenumber is π/W, and every ripple decays while W < λ_c/2.

**Remark 2: weak and strong capillarity.** By (1) the critical wavenumber is k_c = √(G/Γ) = √(v/(Dg)). If gk ≪ 1, the bracket in (2) is close to 1, with a relative error of about gk/2, and

s ≈ vk(1 − k²/k_c²).  (12)

Setting the derivative 1 − 3k²/k_c² to zero gives the fastest ripple:

k_m = k_c/√3,  λ_m = √3 λ_c,  s_m = (2/3)vk_m = 2vk_c/(3√3).

For k_c ≪ k ≪ 1/g, equation (12) gives s ≈ −Dgk³: capillary differences in composition drive solute along the interface region and flatten it. In the opposite limit gk ≫ 1 the bracket tends to 1/(gk), and (2) becomes s ≈ v/g − Dk². For k ≫ k_c this is about −Dk². The decay is then limited by the time solute needs to diffuse over a distance 1/k, however large the capillary length.

**Remark 3: a front that slows down.** The speed v falls as t^(−1/2), so (2) is an instantaneous rate. The solute disturbance adjusts in a time of about 1/(Dk²), during which v changes by a fraction of about 1/(2Dk²t). The theorem therefore requires Dk²t ≫ 1. The error in s is expected to be of order 1/(Dk²t) relative to vk. Relative to s itself it becomes large near the threshold, where s vanishes.

Since k_c² = v/(Dg), the critical wavelength grows as t^(1/4). A ripple of fixed k that grows now will later stop growing, when v has fallen to Dgk². With v = γ√(D/t) this happens at

t_s = γ²/(Dg²k⁴).

For gk ≪ 1 the logarithm of its amplification between two times is the integral of vk − Dgk³:

ln(amplification) = k Δz_i − Dgk³ Δt.  (13)

The first term counts the depth of metal consumed in units of 1/k, and the second is the capillary loss.

**Numerical example**

The model alloy has N₀ = 0.20, N_e = 0.01, D = 10⁻¹⁵ m²/s, T = 1300 K, σ = 1.0 J/m² and V_ox = 1.5×10⁻⁵ m³/mol, at t = 10⁵ s. These are round model values.

The right side of (4) is 0.19/0.99 = 0.192, and numerical root finding gives γ = 0.1239. With √(Dt) = 1.00×10⁻⁵ m,

z_i = 2 × 0.1239 × 1.00×10⁻⁵ m = 2.48×10⁻⁶ m,
v = z_i/(2t) = 1.24×10⁻¹¹ m/s,
G = 0.99 × 1.24×10⁻¹¹/10⁻¹⁵ m⁻¹ = 1.23×10⁴ m⁻¹.

The capillary length is

Γ = 0.01 × 1.5×10⁻⁵ × 1.0/(8.314 × 1300) m = 1.39×10⁻¹¹ m.

It is smaller than an atom, but it is only a coefficient that converts curvature into composition. The threshold follows:

k_c = √(1.23×10⁴/1.39×10⁻¹¹) m⁻¹ = 2.97×10⁷ m⁻¹,
λ_c = 2.11×10⁻⁷ m = 0.211 µm.

This lies between the two wavelengths of the opening. For 0.20 µm, k/k_c = 1.057, and (12) gives vk(1 − 1.117) = −4.6×10⁻⁵ s⁻¹. For 0.40 µm, k/k_c = 0.528, and vk(1 − 0.279) = 1.40×10⁻⁴ s⁻¹. Use of (12) is justified because gk_c = 4.2×10⁻⁴.

The fastest ripple has λ_m = 0.366 µm and s_m = 1.42×10⁻⁴ s⁻¹, which corresponds to an e-folding time of 7.1×10³ s. Without capillarity the same ripple would grow at 2.13×10⁻⁴ s⁻¹, larger by the factor 3/2 contained in s_m = (2/3)vk_m. At 1.0 µm the rate is 7.4×10⁻⁵ s⁻¹: capillarity hardly matters there, but the factor k makes growth slower. The condition of Remark 3 is well met, since Dk_m²t = 2.9×10⁴. Also s_m t = 14, so growth is fast compared with the slowing of the front.

For this ripple Dgk_m² = v/3. Growth ends when the speed has dropped to a third, at t_s = 9t = 9.0×10⁵ s. Until then z_i triples, so Δz_i = 2z_i, and Δt = 8t. With vt = z_i/2, equation (13) gives

2k_m z_i − (8/3)k_m z_i/2 = (2/3)k_m z_i = 28.3.

This is an amplification by about 2×10¹², which the linear theory cannot describe to its end. It needs an amplitude well below 1/k_m = 0.058 µm. A ripple of 0.1 nm reaches that size after ln(583) = 6.4 e-foldings, or 4.5×10⁴ s at the present rate. The slowing of the front lengthens this time somewhat. What shape follows is a nonlinear question outside the theorem.

If N_e is lowered to 0.001 with N₀, D, T, σ, V_ox and t held fixed, λ_c falls to 0.065 µm. The tenfold smaller Γ alone would divide λ_c by √10 = 3.16. The remaining few per cent come from the steeper gradient.

**Relation to real alloys**

The chosen D is of a plausible order for a substitutional solute in a nickel-base alloy near 1300 K, while σ is only a round model value. The value N_e = 0.01 is far too large for chromium or aluminium in equilibrium with its oxide at ordinary oxygen pressures. Since λ_c varies nearly as √N_e, such stable oxides would push the calculated threshold down to atomic distances or far below, where a continuum theory has no meaning. Solute control would then leave practically every resolvable ripple with Dk²t ≫ 1 unstable in this model.

Assumption (c) fails when transport through the scale limits the recession. The opposite limit can be seen in a simple case. Let the scale have thickness L and a flat outer surface, let transport through it be one-dimensional (kL ≪ 1), and let it alone limit recession, with speed K/L for a constant K. Where the interface has advanced by h, the scale is thicker, and the local speed is

K/(L + h) ≈ v − (v/L)h.

The ripple decays at the rate v/L. Where both limits apply to the same ripple, changing control from the alloy to the scale therefore reverses the sign of s, from nearly +vk for ripples much longer than λ_c to −v/L at the same v. This comparison needs both kL ≪ 1 and Dk²t ≫ 1, and hence a scale much thinner than √(Dt). It does not cover the ripples of the numerical example: a recession of 2.48 µm leaves a compact scale micrometres thick, so that kL ≫ 1 there. Criterion (1) should be applied to a real alloy only after it has been established that the supply of solute, and not the scale, sets the local recession.
